When small oscillations of a macrospin become overdamped

A magnet small enough to stay uniformly magnetized is described by one unit vector m. It obeys the Gilbert equation

ṁ = −γ m×H + α m×ṁ,

where γ > 0, α > 0 is a single damping constant, and the effective field H follows from the energy density w(m) as

H = −(1/μ0Ms) ∂w/∂m.

Here Ms is the saturation magnetization. There is no spin current, magnetic inertia or thermal noise. The magnet rests at a strict energy minimum, and the z axis is placed along m there. The problem is to find when a small disturbance returns without oscillating, and what role the symmetry of the energy minimum plays.

**(a) Define the two transverse stiffness fields and linearize the equation of motion.**

Solution. Near equilibrium m = (x, y, z) with z = √(1 − x² − y²), so the energy on the unit sphere is a function W(x, y). Its second derivatives at the minimum form a symmetric matrix, which a rotation about z makes diagonal. The rotation leaves the equation of motion unchanged, because cross products rotate with their vectors and α is a scalar. To second order, then,

W = W0 + (μ0Ms/2)(H1x² + H2y²).

This defines the stiffness fields. Both are taken as positive, so the minimum is stable.

The torque must be expressed through W. Since ∂z/∂x = −x/z, the chain rule gives

∂W/∂x = ∂w/∂x − (x/z) ∂w/∂z = −μ0Ms[Hx − (x/z)Hz],

and likewise for y. The transverse components of the torque are therefore

(m×H)x = yHz − zHy = (z/μ0Ms) ∂W/∂y ≈ H2y,
(m×H)y = zHx − xHz = −(z/μ0Ms) ∂W/∂x ≈ −H1x.

A large field along z, if present, is already contained in H1 and H2. In the damping term, ż = −(xẋ + yẏ)/z is of second order, so

(m×ṁ)x = yż − zẏ ≈ −ẏ,
(m×ṁ)y = zẋ − xż ≈ ẋ.

The linear equations are

ẋ = −γH2y − αẏ,
ẏ = γH1x + αẋ.

**(b) Find the two rates s of solutions proportional to exp(st).**

Solution. With x = X exp(st) and y = Y exp(st), the equations become

sX + (γH2 + αs)Y = 0,
−(γH1 + αs)X + sY = 0.

A nonzero solution needs a vanishing determinant:

s² + (γH1 + αs)(γH2 + αs) = 0.

Multiplying out the product and collecting powers of s gives

(1 + α²)s² + αγ(H1 + H2)s + γ²H1H2 = 0.

Its roots are

s = γ[−α(H1 + H2) ± √D] / [2(1 + α²)],
D = α²(H1 + H2)² − 4(1 + α²)H1H2.

The terms of D proportional to α² combine through (H1 + H2)² − 4H1H2 = (H1 − H2)², so that

D = α²(H1 − H2)² − 4H1H2.

The difference of the stiffness fields appears because damping also contributes α² to the coefficient of s². If that α² were dropped, D would contain the sum H1 + H2 instead.

**(c) For which damping is the motion overdamped, and what happens at the boundary?**

Solution. Overdamped means that both rates are real and distinct, which is the condition D > 0. All quantities are positive, so taking the square root keeps the inequality:

α|H1 − H2| > 2√(H1H2).

For unequal stiffness fields this is equivalent to

α > αc = 2√(H1H2)/|H1 − H2|.

The roots then have a negative sum, −αγ(H1 + H2)/(1 + α²), and a positive product, γ²H1H2/(1 + α²). Both are negative, and the disturbance decays as two exponentials. For D < 0 the roots are a complex pair, and the motion is a damped oscillation.

For D = 0 the rates coincide. To see the form of the motion, substitute each equation of (a) into the other:

(1 + α²)ẋ = −αγH1x − γH2y,
(1 + α²)ẏ = γH1x − αγH2y.

Let A be the matrix of this system, solved for ẋ and ẏ, and let N = A − s·1, where s is the double root. A matrix satisfies its own characteristic equation, so N² = 0. But N is not zero, because its off-diagonal elements are not. Hence

exp(At) = exp(st)(1 + Nt),

which is critical damping: no oscillation, but a term t exp(st).

The sign of the stiffness matters. At a saddle, where H1H2 < 0, D is positive for every α, but the product of the roots is negative, so one disturbance grows. That is instability, not overdamping.

**(d) What happens when H1 = H2 = H? Does the answer depend on small amplitude?**

Solution. Now D = −4H², which is negative for every finite α. The rates are

s = γH(−α ± i)/(1 + α²).

Without damping the tip of m moves on a circle. Damping turns the circle into a spiral and slows the turning, but the turning rate γH/(1 + α²) never reaches zero. Circular precession therefore cannot be overdamped in this model. Mathematically, the threshold of (c) has moved to infinity.

If the equal stiffness comes from a uniform field H along z, the statement also holds at large angles. Take the cross product of m with the Gilbert equation. Since m·ṁ = 0, m×(m×ṁ) = −ṁ, and

m×ṁ = −γ m×(m×H) − αṁ.

Putting this back into the Gilbert equation gives

(1 + α²)ṁ = −γ m×H − αγ m×(m×H).

For H along z, m×H = H(my, −mx, 0), and the transverse part of m×(m×H) is Hmz(mx, my). With u = mx + imy,

u̇ = γH(i − αmz)u/(1 + α²).

The imaginary part is the turning rate, and it does not contain the angle. For the cone angle θ, the z component gives d(cos θ)/dt = αγH sin²θ/(1 + α²), or

θ̇ = −αγH sin θ/(1 + α²).

Because d ln tan(θ/2)/dt = θ̇/sin θ, tan(θ/2) decays at the constant rate αγH/(1 + α²). One turn takes 2π(1 + α²)/(γH), during which tan(θ/2) falls by the factor exp(−2πα). For α = 2 this is exp(−12.57) = 3.5 × 10⁻⁶. Such a magnet would seem to return without oscillating, although its rates are complex. The absence of a visible oscillation does not prove overdamping.

**(e) How does the threshold depend on the ratio of the stiffness fields, and which damping gives the fastest decay at fixed H1 and H2?**

Solution. Let r = H2/H1. Dividing numerator and denominator of αc by H1√r gives

αc = 2/|√r − 1/√r| = 1/sinh(|ln r|/2).

Near equality αc ≈ 2/|ln r|, which diverges. For r ≫ 1, αc ≈ 2/√r, so a strongly elliptical precession is overdamped by weak damping. To see why, note that for H2 ≫ H1 and weak damping the first equation of (a) gives y ≈ −ẋ/(γH2). The second then becomes ẍ/(γH2) + αẋ + γH1x = 0. This is an oscillator with small inertia and a weak restoring term, which little friction overdamps.

The late decay is set by the smaller of the two decay rates. Below threshold both have the value

κ = αγ(H1 + H2)/[2(1 + α²)],

whose derivative with respect to α has the sign of 1 − α². Above threshold the smaller rate is

κslow = γ[α(H1 + H2) − √D]/[2(1 + α²)].

Multiply numerator and denominator by α(H1 + H2) + √D. By the first form of D in (b), α²(H1 + H2)² − D = 4(1 + α²)H1H2, so

κslow = 2γH1H2/[α(H1 + H2) + √D].

This falls as α grows. The fastest late decay therefore lies at αc if αc < 1, and at α = 1 otherwise. The first case requires √r − 1/√r > 2 for r > 1, which means r > (1 + √2)² ≈ 5.8.

**(f) Let H2 = H1 + Hp with Hp > 0 fixed, and let H1 be lowered at fixed α. When does the motion become overdamped?**

Solution. The condition of (c) is 4H1(H1 + Hp) < α²Hp². Adding Hp² to both sides completes the square:

(2H1 + Hp)² < (1 + α²)Hp².

Both bases are positive, hence

H1 < (Hp/2)[√(1 + α²) − 1] ≈ α²Hp/4 for α ≪ 1.

Any nonzero damping is enough once the minimum is soft enough in one direction. This happens when a reverse field brings an easy-plane magnet to the edge of switching.

**(g) Apply the results to a thin magnetic disc.**

Solution. Take a disc 100 nm wide and 5 nm thick, with Ms = 800 kA/m at 300 K. These are rough values in the regime of permalloy. Let z be the easy axis in the plane and y the film normal, with

w = −½μ0MsHk mz² + ½μ0MsHp my².

Inserting mz² = 1 − x² − y² gives H1 = Hk and H2 = Hk + Hp. Fields are now quoted as B = μ0H, and γH is replaced by γB with γ = 1.76086 × 10¹¹ rad/(s T), the free-electron value. Both fields are model inputs. A perfectly round disc has no in-plane shape anisotropy, and an easy-axis field near 10 mT would come from an elongation of about 10 percent (100 × 90 nm gives about 9 mT). With Bk = 10 mT and Bp = 900 mT, B1 = 10 mT and B2 = 910 mT. The threshold is

αc = 2√(10 × 910)/900 = 0.212.

The unit of field and the value of γ cancel in this ratio. Dropping α² from the coefficient of s² would give 2√(10 × 910)/920 = 0.207. The difference is small here, but for equal stiffness fields that shortcut would predict a threshold of 1 where none exists.

Compare three dampings with the fields held fixed. The full nonlinear equation was integrated by an eighth-order Runge–Kutta method, from a tilt of one degree in the film plane. Settling means that |x| stays below 1 percent of its initial value.

- α = 0.01: x changes sign 5 times in the first 1 ns and settles in 5.64 ns. The linear theory gives 2.67 GHz and a decay time of 1.23 ns.
- α = 0.19: x changes sign twice in 1 ns and settles in 0.31 ns. The linear values are 1.14 GHz and 0.067 ns.
- α = 0.30: x does not change sign in 1 ns and settles in 0.70 ns. The two linear decay times are 0.146 ns and 0.027 ns.

For the last case, D = 0.09 × 900² − 4 × 10 × 910 = 36500 mT², with square root 191 mT. The slow rate is γ(276 − 191) mT/(2 × 1.09), whose inverse is the 0.146 ns above. Raising α from 0.19 to 0.30 more than doubles the settling time. Part (e) accounts only for the rise beyond the threshold. The settling time already grows below it, from 0.31 ns at α = 0.19 to 0.40 ns at αc, although the decay rate increases there. A slightly underdamped x enters the 1 percent band on its way to its first zero, and its overshoot stays inside the band. The fastest late decay and the shortest settling to a given tolerance do not occur at the same α.

At α = 0.19 the oscillation is real but faint. Half a period lasts 1/(2 × 1.144 GHz) = 0.437 ns, and successive extremes shrink by exp(−0.437/0.0673) ≈ 0.0015. In all three runs the linear solution differs from the nonlinear one by at most 3.1 × 10⁻⁴ of the initial displacement.

For α = 0.01, part (f) gives a crossover at B1 = 450 mT × (√1.0001 − 1) = 22.5 μT. A reverse field Bb along −z lowers both stiffness fields by Bb, so it would have to come within 22.5 μT of the 10 mT switching field. Thermal motion prevents this in so small a disc. At in-plane angle φ the energy per magnetic moment is ½Bk sin²φ + Bb cos φ. Its maximum, at cos φ = Bb/Bk, lies ½Bk(1 − Bb/Bk)² above the minimum at φ = 0. Multiplied by the moment MsV, where V is the disc volume, the barrier is 37.9 kT without bias and 1.9 × 10⁻⁴ kT at the crossover. The disc would leave the minimum thermally before this regime could be used.

**(h) How far can the result be trusted for a real device, and which assumptions protect the circular case?**

Solution. A damping near 0.01 is a rough typical value for plain permalloy. The value 0.30 is far from it and belongs to the regime of strong rare-earth doping, which would also alter Ms, held fixed here. The easy-plane field suits the shape only roughly. Numerical demagnetizing integrals give 894 mT for a spheroid of the same width-to-thickness ratio, but about 820 mT for a flat cylinder, which would raise αc from 0.212 to 0.222. A round disc with a perpendicular easy axis has H1 = H2 by symmetry, so within this model more damping cannot make its small motions overdamped.

Several neglected effects can be sized:

- Thermal tilt. Equipartition gives an rms in-plane angle √[kT/(MsV B1)] = 6.6°. There the restoring torque ½Bk sin 2φ is 0.9 percent below its linear value, and its slope Bk cos 2φ is 2.6 percent below Bk. Since αc varies nearly as √B1 here, this lowers αc by one to two percent. The one-degree starting tilt and the 1 percent band of (g) lie far below this thermal tilt, so the settling times there describe noise-free motion only.
- Nonuniform motion. With a rough exchange stiffness A = 13 pJ/m and free edges, the first nonuniform mode has wave number k = 1.84/(50 nm) and an added exchange field 2Ak²/Ms = 44 mT. This counts exchange only. In a disc magnetized in its plane, the nonuniform dipolar field splits this mode. A thickness-averaged micromagnetic estimate lowers the member that varies along the magnetization from 54 mT to roughly 30 mT, raises the one that varies across it well above 100 mT, and tilts the edge magnetization by up to about 15°. The nearly uniform mode softens as well. For the round disc its stiffness is about 9 mT, its frequency about 2.4 GHz instead of 2.67 GHz, and αc about 0.21, against 0.222 for the uniform cylinder. If the easy axis comes from the 100 × 90 nm shape alone, αc falls to about 0.20. The uniform description is therefore only approximate at this size, and for such a disc αc is known only as roughly 0.20 to 0.22.
- Magnetic inertia. Replace ṁ in the damping torque by ṁ + τm̈, with a rough τ = 1 ps. Each factor γH + αs in (b) becomes γH + αs + ατs². The resulting quartic has two slow roots, which continue those of (b), and two fast ones. Solving it numerically, the damping at which the slow pair becomes real moves from 0.2120 to 0.2155, or about 2 percent. The shift grows with τ, to 0.250 at τ = 10 ps, and the fast pair remains a damped oscillation at this threshold.

The circular result survives this inertia. For equal stiffness fields the quartic splits into γH + αs + ατs² = ±is. A real s makes the left side real and the right side imaginary, so both must vanish. Then s = 0, which contradicts γH > 0.

It does not survive strongly unequal damping. If the two factors in (b) carry constants α1 and α2, then for H1 = H2 the discriminant is proportional to

(α1 + α2)² − 4(1 + α1α2) = (α1 − α2)² − 4.

The motion is overdamped when |α1 − α2| > 2. For any fixed ratio α1/α2 other than 1, this happens once the damping is strong enough. When the two constants scale together, protection at every damping strength thus requires α1 = α2, that is, equal damping in the two directions transverse to the equilibrium axis. The damping constant along that axis does not enter the linear motion.

Numerical values quoted here were computed with a short program.
